# Thermal Oxidation of Silicon Carbide with Oxygen Supply and Carbon-Monoxide Removal

A flat silicon-carbide crystal is covered by a uniform silica layer of thickness $X$ and held in oxygen. O$_2$ dissolves in the oxide, diffuses inward and reacts at the buried interface. Silicon stays behind as SiO$_2$; carbon leaves as CO, which diffuses outward through the same oxide.

Let $C$ and $P$ be the concentrations of dissolved O$_2$ and CO. The subscript 0 marks the outer oxide surface and $i$ the SiC interface; $C^*$ and $P^*$ are the values in equilibrium with the gas. The diffusivities are $D_O,D_C$ and the surface transfer coefficients $h_O,h_C$, all constant and positive. The oxide contains $N$ SiO$_2$ units per volume. The number of SiC units consumed per area and time is taken to be

$$r=k_fC_i-k_rP_i ,\qquad k_f>0,\quad k_r\ge 0. \tag{1}$$

This linear law is an assumption, and the meaning of $k_r$ is examined in part (f). Growth requires $k_fC^*>k_rP^*$; otherwise the model is not used.

## (a) How are the gas fluxes and the growth rate tied to $r$?

**Solution.** Write the reaction per SiC unit as

$$\mathrm{SiC}+\nu\,\mathrm{O_2}\rightarrow\mathrm{SiO_2}+\mathrm{CO}.$$

Silicon and carbon balance. Oxygen requires $2\nu=2+1$, so $\nu=3/2$: three O$_2$ molecules serve two SiC units. The O$_2$ flux arriving at the interface is therefore $\nu r$, and the CO flux leaving it is $r$.

Each SiC unit yields one SiO$_2$ unit. In time $dt$ the new oxide holds $N\,dX=r\,dt$ units per area, hence

$$\frac{dX}{dt}=\frac rN. \tag{2}$$

## (b) What is $r$ at a given thickness?

Assume that the concentration profiles adjust quickly compared with the growth, and that neither gas reacts inside the oxide.

**Solution.** Each flux is then the same at every depth, and each profile is a straight line. For oxygen,

$$\nu r=h_O(C^*-C_0)=\frac{D_O}{X}(C_0-C_i).$$

The first equality gives $C^*-C_0=\nu r/h_O$ and the second $C_0-C_i=\nu rX/D_O$. Adding them,

$$C_i=C^*-\nu r\left(\frac1{h_O}+\frac X{D_O}\right). \tag{3}$$

CO travels the other way, so its concentration is highest at the interface:

$$r=\frac{D_C}{X}(P_i-P_0)=h_C(P_0-P^*),$$

$$P_i=P^*+r\left(\frac1{h_C}+\frac X{D_C}\right). \tag{4}$$

Inserting (3) and (4) in (1),

$$r=k_fC^*-k_rP^*-r\left[\frac{\nu k_f}{h_O}+\frac{k_r}{h_C}+X\left(\frac{\nu k_f}{D_O}+\frac{k_r}{D_C}\right)\right].$$

Both gases enter the bracket with the same sign: lack of O$_2$ lowers the first term of (1), and accumulated CO raises the term that is subtracted. Define

$$S=\frac{\nu k_f}{D_O}+\frac{k_r}{D_C},\qquad H=1+\frac{\nu k_f}{h_O}+\frac{k_r}{h_C}.$$

Moving the bracket to the left gives $r(H+SX)=k_fC^*-k_rP^*$, or

$$r=\frac{k_fC^*-k_rP^*}{H+SX}. \tag{5}$$

## (c) How does the thickness grow from an initial value $X_0$?

**Solution.** Put (5) into (2), and multiply numerator and denominator by $2/S$:

$$\frac{dX}{dt}=\frac{B}{A+2X},\qquad A=\frac{2H}{S},\qquad B=\frac{2(k_fC^*-k_rP^*)}{NS}. \tag{6}$$

Separate the variables, $(A+2X)\,dX=B\,dt$, and integrate from $X_0$ at $t=0$:

$$X^2+AX-(X_0^2+AX_0)=Bt.$$

With $\tau=(X_0^2+AX_0)/B$ this becomes

$$X^2+AX=B(t+\tau). \tag{7}$$

The positive root is

$$X=\frac A2\left[\sqrt{1+\frac{4B(t+\tau)}{A^2}}-1\right].$$

The form is that of the Deal–Grove law. The chemistry and the second gas are contained in $A$ and $B$.

## (d) Which process controls thin and thick oxides, and when does CO diffusion matter?

**Solution.** For $X\ll A$ the quadratic term in (7) is small and $X\simeq(B/A)(t+\tau)$, with

$$\frac BA=\frac{k_fC^*-k_rP^*}{NH}.$$

Neither diffusivity appears in this linear rate. For $X\gg A$, $X^2\simeq B(t+\tau)$, and transport through the oxide controls growth.

Take $P^*=0$ and invert $B$:

$$\frac1B=\frac{N}{2k_fC^*}\left(\frac{\nu k_f}{D_O}+\frac{k_r}{D_C}\right)=\frac1{B_O}+\frac1{B_C},$$

$$B_O=\frac{2D_OC^*}{\nu N},\qquad B_C=\frac{2D_Ck_fC^*}{k_rN}. \tag{8}$$

The two transport resistances add. If $k_r/D_C\ll\nu k_f/D_O$, oxygen supply controls and $B\simeq B_O$, without any reaction constant. In the opposite case CO removal controls and $B\simeq B_C$, which retains the ratio $k_f/k_r$. The temperature dependence of a CO-controlled parabolic constant is thus in general not that of $D_C$ alone.

Now set $k_r=0$. Then $D_C$, $h_C$ and $P^*$ all drop out of $A$ and $B$. CO still has to leave, but by (4) its interface concentration rises until the gradient carries the flux $r$, and within (1) this rise costs nothing. In this model CO outdiffusion therefore affects the growth rate only through $k_r$. For thick oxide, (5) gives $r\to D_OC^*/(\nu X)$, and (4) then gives a plateau:

$$P_i-P^*\to\frac{D_OC^*}{\nu D_C}. \tag{9}$$

Setting also $\nu=1$ gives the law for silicon,

$$A=2D_O\left(\frac1{k_f}+\frac1{h_O}\right),\qquad B=\frac{2D_OC^*}{N}.$$

With $k_r=0$ and the same oxide properties, SiC thus has a parabolic constant smaller by the factor $3/2$. If surface transfer is fast, $B/A=k_fC^*/N$ contains no $\nu$, because $k_f$ counts SiC units. A constant that counts O$_2$ molecules would be $k'=\nu k_f$, and the factor would reappear as $B/A=k'C^*/(\nu N)$.

## (e) When is the assumption of straight profiles justified?

**Solution.** Diffusion across the oxide takes a time of order $X^2/D$, while the thickness changes in a time $X/(dX/dt)$. Their ratio is $X(dX/dt)/D=rX/(ND)$. For oxygen, $\nu rX/D_O=C_0-C_i<C^*$, so the ratio is below

$$\varepsilon=\frac{C^*}{\nu N}.$$

For CO it equals $(P_i-P_0)/N$. Both are small when the oxide holds far fewer dissolved molecules than SiO$_2$ units.

The size of the error can be found in the oxygen-diffusion limit, $k_r=0$ and $C_i=0$, with fast surface transfer. Use coordinates fixed in the rigid oxide, with $x=0$ at the gas and $x=X(t)$ at the interface. The dissolved oxygen changes by what enters minus what reacts:

$$\frac{d}{dt}\int_0^X C\,dx=-D_OC_x(0)-\nu r.$$

Differentiating the integral with its moving limit, and using $C_t=D_OC_{xx}$, the left side is $C_i\,dX/dt+D_OC_x(X)-D_OC_x(0)$. Hence

$$-D_OC_x(X)=\nu r+C_i\frac{dX}{dt}.$$

The last term fills newly made oxide with dissolved gas. The same balance for CO gives an outward flux $D_CP_x(X)=r-P_i\,dX/dt$.

With $C_i=0$, growth from zero thickness has the similarity solution

$$X=2\lambda\sqrt{D_Ot},\qquad C=C^*\left[1-\frac{\operatorname{erf}(x/2\sqrt{D_Ot})}{\operatorname{erf}\lambda}\right].$$

It satisfies the diffusion equation and both boundary values. The interface balance $-D_OC_x(X)=\nu N\,dX/dt$ reads

$$\frac{C^*}{\operatorname{erf}\lambda}\,\frac{e^{-\lambda^2}}{\sqrt\pi}\sqrt{\frac{D_O}{t}}=\nu N\lambda\sqrt{\frac{D_O}{t}},$$

so that $\sqrt\pi\,\lambda e^{\lambda^2}\operatorname{erf}\lambda=\varepsilon$. For small $\lambda$, $\operatorname{erf}\lambda\simeq(2/\sqrt\pi)(\lambda-\lambda^3/3)$ and $e^{\lambda^2}\simeq1+\lambda^2$. The condition becomes

$$2\lambda^2\left(1+\tfrac23\lambda^2\right)\simeq\varepsilon,\qquad \lambda^2\simeq\frac\varepsilon2\left(1-\frac\varepsilon3\right).$$

Since $X^2=4\lambda^2D_Ot$ while $B_O=2\varepsilon D_O$, the true parabolic constant is $B_O(1-\varepsilon/3)$ to leading order.

A numerical solution of the moving-boundary problem tested the case in which both gases matter. In dimensionless units it used $D_O=1$, $D_C=1.5$, $k_f=2$, $k_r=0.5$, $C^*=1$, $P^*=0.1$, practically unlimited surface transfer, and growth from $X=0.1$ to about 2. The final thickness differed from (7) by $-0.226\%$ for $N=50$ and by $-0.113\%$ for $N=100$. The deviation halves when $N$ doubles, as expected of an error proportional to $C^*/N$.

## (f) What does the law give for a 2 h dry oxidation, and what can $k_r$ mean?

Consider the carbon face of 4H-SiC at 1423 K in 1 atm of O$_2$, with $X_0=0$, $P^*=0$ and $k_r=0$. Rough round parameters are $C^*=5\times10^{-5}$ nm$^{-3}$, $D_O=2\times10^6$ nm$^2$/s, $D_C=1\times10^6$ nm$^2$/s, $h_O=h_C=10^9$ nm/s and $k_f=2\times10^4$ nm/s. An oxide density of 2.2 g/cm$^3$ gives $N=22.05$ nm$^{-3}$.

**Solution.** The surface term is $\nu k_f/h_O=3\times10^{-5}$, so $H\simeq1$. Then

$$S=\frac{1.5\times2\times10^4}{2\times10^6}=0.015\ \text{nm}^{-1},\qquad A=\frac2S=133.3\ \text{nm},$$

$$B=\frac{2\times2\times10^4\times5\times10^{-5}}{22.05\times0.015}=6.05\ \text{nm}^2/\text{s}=2.177\times10^4\ \text{nm}^2/\text{h}.$$

This is 0.0218 µm$^2$/h, and $B/A=163$ nm/h. After 2 h,

$$X=-66.7+\sqrt{66.7^2+4.354\times10^4}\simeq152\ \text{nm}.$$

The thicknesses after 0.5, 2 and 8 h are 57, 152 and 356 nm. The first fourfold increase in time multiplies $X$ by 2.7 and the second by 2.3. A linear law would give 4 and a parabolic law 2, so the run lies between the regimes.

The consumed SiC follows from equal numbers of units. With molar masses 60.08 and 40.10 g/mol and a SiC density of 3.21 g/cm$^3$, its thickness is

$$152.4\times\frac{2.2/60.08}{3.21/40.10}\simeq70\ \text{nm}.$$

At 2 h, $r=0.304$ nm$^{-2}$s$^{-1}$ and $C_i/C^*=0.304$. The interface CO concentration is $4.6\times10^{-5}$ nm$^{-3}$, approaching the plateau $6.7\times10^{-5}$ nm$^{-3}$ of (9). If CO is as soluble as O$_2$, an assumption, the value at 2 h corresponds to 0.93 atm of CO. The product is thus far from scarce at the interface, although the gas outside contains none.

Does this CO drive the reaction backwards? For a single reaction path obeying detailed balance, with a rate-limiting step that occurs once per SiC unit, the ratio of reverse to forward rate is

$$\frac{r_-}{r_+}=\frac{a_{\rm CO}}{a_{\rm O_2}^{3/2}}\exp\left(\frac{\Delta G^\circ}{RT}\right).$$

A rough reaction energy is $\Delta G^\circ=-800$ kJ per mole of SiC. With the activities 0.93 and 0.304, the ratio is about $10^{-29}$. An error of tens of kJ/mol would not alter the conclusion, nor would a limiting step that occurs three times per SiC unit, for which the ratio is the cube root of this value: the literal reverse reaction is negligible here.

A noticeable $k_r$ must therefore be read as an effective description of some hindrance by CO. It is not a general one. If CO blocked reaction sites, a simple form would be $r=k_fC_i/(1+bP_i)$, with $b$ a blocking constant. For small $b$ its correction is $-bk_fC_iP_i$, a product of both concentrations and not the term $-k_rP_i$. Under such a law CO diffusion would affect growth at intermediate thickness without any reverse reaction, and (7) would no longer follow. In very thick oxide, oxygen supply would still set the rate, with the parabolic constant $B_O$.

To see what the linear closure can do, set $k_r=0.2k_f=4000$ nm/s and keep all else fixed. Equation (8) gives $B_C=8.16\times10^4$ nm$^2$/h beside $B_O=2.18\times10^4$ nm$^2$/h, hence

$$B=\frac{B_OB_C}{B_O+B_C}=1.72\times10^4\ \text{nm}^2/\text{h}.$$

The 2 h thickness falls to 140 nm, by 8%. A tenfold smaller $D_C$ at $X=100$ nm would multiply the growth rate by 0.45 in this case; for $k_r=0$ it leaves the rate unchanged.

## (g) How far can the 152 nm be trusted?

**Solution.** Each change below is relative to the $k_r=0$ result at 2 h, with the other inputs fixed.

- **Reaction order.** Replace (1) by $r=k_fC^*(C_i/C^*)^n$, which keeps the rate at $C_i=C^*$. Order $n=3/2$ gives 139 nm ($-9\%$), and $n=1/2$ gives 173 nm ($+14\%$). The overall stoichiometry does not determine the order.
- **Carbon product.** If all carbon left as CO$_2$, the oxygen balance would be $2\nu=4$. With $\nu=2$ the thickness is 137 nm ($-10\%$).
- **Temperature.** With a rough activation energy of 1.5 eV for both $D_O$ and $k_f$, and $C^*$ fixed, a 10 K higher temperature gives 161 nm ($+6\%$).
- **Fast initial growth.** Adding $(B/A)e^{-X/L}$ to the rate, with a rough $L=10$ nm, doubles the starting rate and gives 155 nm ($+2\%$).
- **Gas storage.** Here $\varepsilon=1.5\times10^{-6}$. In the diffusion limit of part (e), oxygen storage lowers $B$ by a fraction $5\times10^{-7}$.

The effect of fast initial growth depends on the final thickness. Once the added rate has died out, it has shifted $X^2+AX-Bt$ by a constant $K$. A small thickness excess is then $\delta X\simeq K/(A+2X)$, which is larger in thinner oxide. The 2% found at 152 nm must not be carried over to a thin gate oxide.

Beside real processing, the temperature, pressure and time are ordinary for dry oxidation of 4H-SiC, but 152 nm is thicker than a usual gate oxide of some tens of nanometres. The carbon face does oxidize much faster than the silicon face, roughly by a factor of ten in thin oxide. Representing the silicon face by $k_f=2000$ nm/s, with the other parameters unchanged, gives $B/A=16$ nm/h and 32 nm after 2 h. This representation assumes that both faces share the same $B$, and the result lies in the thin range: the fast initial growth assumed above, with the starting rate doubled and $L=10$ nm, would add about 6.6 nm (21%) to it. The choice of face thus outweighs every correction listed above. The value of $D_C$ is also insecure. Within law (1) it does not affect the 152 nm, because that run has $k_r=0$, although a tenfold smaller $D_C$ would raise the interface CO to about 9 atm on the equal-solubility assumption. This independence belongs to the assumed law. Under the blocking law of part (f) with $b=1.5\times10^4$ nm$^3$, the inverse of the plateau concentration, the 2 h thickness is 136 nm, and a tenfold smaller $D_C$ at $X=100$ nm multiplies the rate by 0.56. Real oxidation also departs from a constant $k_f$ during early growth, which moves the result by about 3 nm under the enhancement assumed here. The rough inputs weigh more. By (7), halving or doubling $C^*$ alone gives 95 or 236 nm, and the same changes of $k_f$ alone give 114 or 178 nm. The 152 nm therefore illustrates the law for the chosen inputs; as a prediction for a real furnace it gives only the order of magnitude until $B$ and $B/A$ are fitted to measured thicknesses.

## Computed results

```
O2 per SiC, CO product: 1.5
O2 per SiC, CO2 product: 2
temperature: 1423 K
oxide density, rough: 2.2 g/cm^3
SiC density, rough: 3.21 g/cm^3
SiO2 units in oxide N: 22.05 nm^-3
dissolved O2 at 1 atm C*, rough: 5e-05 nm^-3
D_O, rough: 2e+06 nm^2/s
D_C, rough: 1e+06 nm^2/s
h_O = h_C, rough: 1e+09 nm/s
k_f carbon face, rough: 2e+04 nm/s
A, k_r = 0: 133.3 nm
B, k_r = 0: 2.177e+04 nm^2/h
B/A, k_r = 0: 163.2 nm/h
X after 0.5 h: 57.1 nm
X after 1 h: 95.2 nm
X after 2 h: 152.4 nm
X after 4 h: 235.8 nm
X after 8 h: 355.9 nm
SiC consumed in 2 h: 69.7 nm
growth rate at 2 h: 49.69 nm/h
reaction rate r at 2 h: 0.3044 nm^-2 s^-1
interface O2 / C* at 2 h: 0.3044
interface CO at 2 h: 4.638e-05 nm^-3
same as CO pressure, equal solubility assumed: 0.9275 atm
CO plateau in thick oxide: 6.667e-05 nm^-3
same oxide law with nu = 1: B: 3.265e+04 nm^2/h
what-if k_r: 4000 nm/s
what-if A: 105.3 nm
what-if B: 1.718e+04 nm^2/h
what-if B_O: 2.177e+04 nm^2/h
what-if B_C: 8.163e+04 nm^2/h
what-if after 2 h: X = 140.1 nm, change -8.1 %
rate ratio, D_C/10, X=100 nm, k_r=0: 1
rate ratio, D_C/10, X=100 nm, what-if: 0.4462
silicon face k_f, rough: 2000 nm/s
silicon face B/A: 16.33 nm/h
silicon face after 2 h: X = 31.9 nm, change -79.1 %
fast-growth decay length, rough: 10 nm
fast initial growth, start rate doubled: X = 155.3 nm, change +1.9 %
reaction order 3/2: X = 138.7 nm, change -9.0 %
reaction order 1/2: X = 173.3 nm, change +13.7 %
all carbon leaves as CO2: X = 137.5 nm, change -9.8 %
activation energy of D_O and k_f, rough: 1.5 eV
temperature 10 K higher: X = 161.1 nm, change +5.7 %
storage parameter eps = C*/(nu N): 1.512e-06
fractional loss of B by O2 storage: 5.04e-07
full diffusion test, N/C*=50, dX/X: -0.00226
full diffusion test, N/C*=100, dX/X: -0.00113
reaction Gibbs energy per SiC, rough: -800 kJ/mol
log10 of reverse/forward rate: -28.6
```
